# Second-order Fermi-surface distortion and zone contact in a bcc metal: verification in Python

```python
# Fermi surface of a bcc metal with one electron per atom and a local
# pseudopotential whose only components are the twelve (110) ones, all = V.
# Units: p = Gamma-N distance, E_N = hbar^2 p^2/2m, u = V/E_N, kappa = k/p.
# Results under test (kappa0 = free Fermi radius, g = twelve unit vectors):
#   dk/kF = u^2/(8 kappa0^2) * [S(n) - 12 artanh(kappa0)/kappa0],
#   S(n) = sum_g 1/(1 - kappa0 n.g);
#   contact at N when the lower N level meets the Fermi level; the first
#   estimate is |V| = E_N (1 - kappa0^2), compared with the full model.
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erfc

ROOT2 = np.sqrt(2.0)
kappa0 = (6 * np.pi**2) ** (1 / 3) / (ROOT2 * np.pi)


def make_basis(limit):
    """Reciprocal vectors in units 2 pi/a, and the (110) coupling pattern."""
    vectors = np.array([v for v in itertools.product(range(-4, 5), repeat=3)
                        if sum(v) % 2 == 0 and np.dot(v, v) <= limit])
    gap = vectors[:, None, :] - vectors[None, :, :]
    return vectors, (np.sum(gap**2, axis=2) == 2).astype(float)


BASIS = make_basis(8)
LARGE_BASIS = make_basis(12)


def hamiltonian(k, u, basis=BASIS):
    vectors, link = basis
    q = k[:, None, :] - ROOT2 * vectors[None, :, :]
    h = np.repeat((u * link)[None, :, :], len(k), axis=0)
    i = np.arange(len(vectors))
    h[:, i, i] += np.sum(q**2, axis=2)
    return h, q


def bands(k, u, count=1, basis=BASIS):
    return np.linalg.eigvalsh(hamiltonian(k, u, basis)[0])[:, :count]


# Directions in the wedge x >= y >= z >= 0, which is 1/48 of the sphere
x, wx = np.polynomial.legendre.leggauss(7)
x, wx = (x + 1) / 2, wx / 2
s, t = [m.ravel() for m in np.meshgrid(x, x, indexing="ij")]
raw = np.column_stack([np.ones_like(s), s, s * t])
length = np.linalg.norm(raw, axis=1)
directions = raw / length[:, None]
weights = np.outer(wx, wx).ravel() * s / length**3
assert abs(weights.sum() - 4 * np.pi / 48) < 1e-6
weights = weights / weights.sum()

shell = BASIS[0][np.sum(BASIS[0]**2, axis=1) == 2]
faces = shell / ROOT2
assert len(faces) == 12
special = np.array([[1, 1, 0], [1, 0, 0], [1, 1, 1]], float)
special /= np.linalg.norm(special, axis=1)[:, None]
names = ["[110]", "[100]", "[111]"]


def face_sum(n):
    return np.sum(1 / (1 - kappa0 * n @ faces.T), axis=1)


mean_sum = 12 * np.arctanh(kappa0) / kappa0
assert abs(weights @ face_sum(directions) - mean_sum) < 1e-4
coefficient = (face_sum(special) - mean_sum) / (8 * kappa0**2)
level_coefficient = -mean_sum / 4


def fermi_surface(u):
    """Newton solution for radii and Fermi level at fixed volume."""
    n = np.vstack([directions, special])
    w = np.append(weights, np.zeros(3))
    r = np.full(len(n), kappa0)
    for _ in range(8):
        h, q = hamiltonian(r[:, None] * n, u)
        energy, states = np.linalg.eigh(h)
        e = energy[:, 0]
        slope = 2 * np.sum(states[:, :, 0]**2
                           * np.einsum("kgi,ki->kg", q, n), axis=1)
        a = 3 * w * r**2 / slope
        level = (kappa0**3 - w @ r**3 + a @ e) / a.sum()
        step = (level - e) / slope
        r = r + step
    assert np.max(np.abs(step)) < 1e-9
    return r[-3:] / kappa0 - 1, level


# Second-order distortion and level shift; both signs cancel odd orders
small = 0.01
plus, minus = fermi_surface(small), fermi_surface(-small)
full_coefficient = (plus[0] + minus[0]) / (2 * small**2)
full_level = ((plus[1] + minus[1]) / 2 - kappa0**2) / small**2
assert np.max(np.abs(full_coefficient - coefficient)) < 0.01
assert abs(full_level - level_coefficient) < 0.02

# Levels at N, compared with the second-order degenerate expansion
point_n = np.array([[1, 1, 0]]) / ROOT2
point_p = np.array([[1, 1, 1]]) / ROOT2
point_h = np.array([[1, 0, 0]]) * ROOT2


def n_level(u, basis=BASIS):
    return bands(point_n, u, 1, basis)[0, 0]


odd_c, even_c = 31 / 24, 127 / 24
assert abs(n_level(small) - (1 - small - odd_c * small**2)) < 1e-5
assert abs(n_level(-small) - (1 - small - even_c * small**2)) < 1e-5


def electrons_below_n(u, basis=BASIS, steps=10):
    """Electrons per atom with lowest-band energy below the N level."""
    level = n_level(u, basis)
    high = 1 / np.max(directions @ faces.T, axis=1)
    low = np.full(len(high), 0.5)
    for _ in range(steps):
        middle = (low + high) / 2
        below = bands(middle[:, None] * directions, u, 1, basis)[:, 0] < level
        low = np.where(below, middle, low)
        high = np.where(below, high, middle)
    return weights @ ((low + high) / 2) ** 3 / kappa0**3


def grid_electrons(u, m=20, width=0.04):
    """Same count from a zone grid, with three bands and slight smearing."""
    triples = np.array([(i, j, l) for i in range(m) for j in range(i + 1)
                        for l in range(j + 1)])
    copies = np.array([len(set(itertools.permutations(c)))
                       for c in triples.tolist()])
    k = ROOT2 * (triples + 0.5) / m
    options = k[:, None, :] - ROOT2 * BASIS[0][None, :, :]
    nearest = np.argmin(np.sum(options**2, axis=2), axis=1)
    k = options[np.arange(len(k)), nearest]
    e = bands(k, u, 3)
    filling = 0.5 * erfc((e - n_level(u)) / width)
    return 2 * copies @ filling.sum(axis=1) / copies.sum()


# Leading contact law: volume below N shrinks by 3|u|/2 for weak V
for sign in (1, -1):
    loss = 1 - kappa0**3 * electrons_below_n(sign * small, steps=16)
    assert abs(loss / (1.5 * small) - 1) < 0.2

checks = {}
for sign in (1, -1):
    ray = electrons_below_n(0.3 * sign)
    grid = grid_electrons(0.3 * sign)
    large = electrons_below_n(0.3 * sign, LARGE_BASIS)
    assert abs(ray - grid) < 0.04
    assert abs(ray - large) < 0.01
    checks[sign] = (ray, grid, large)

# Worked example with round model parameters
a_angstrom, v_ev = 4.0, 0.5
p = ROOT2 * np.pi / a_angstrom
h2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e20
e_n = h2m * p**2
u_example = v_ev / e_n
rigid = 1 - kappa0**2
print(f"kF / Gamma-N distance = {kappa0:.5f}")
print(f"a = {a_angstrom:.1f} angstrom, |V| = {v_ev:.2f} eV")
print(f"Gamma-N distance p = {p:.4f} 1/angstrom")
print(f"free kF = {kappa0 * p:.4f} 1/angstrom")
print(f"E_N = {e_n:.4f} eV, free E_F = {e_n * kappa0**2:.4f} eV")
print(f"|u| = |V|/E_N = {u_example:.4f}")
print(f"angular mean of S = {mean_sum:.4f}")
print(f"E_F shift/(E_N u^2): formula {level_coefficient:.4f}, "
      f"full {full_level:.4f}")
pos, neg = fermi_surface(u_example), fermi_surface(-u_example)
for i, name in enumerate(names):
    print(f"{name} S = {face_sum(special)[i]:.4f}; dk/(kF u^2): formula "
          f"{coefficient[i]:.4f}, full {full_coefficient[i]:.4f}")
    print(f"  example dk/kF in %: 2nd order "
          f"{100 * coefficient[i] * u_example**2:.3f}, full V>0 "
          f"{100 * pos[0][i]:.3f}, V<0 {100 * neg[0][i]:.3f}")
print(f"example E_F, 2nd order = "
      f"{e_n * (kappa0**2 + level_coefficient * u_example**2):.4f} eV")
for label, sign, data in (("V>0", 1, pos), ("V<0", -1, neg)):
    print(f"example full {label}: E_F = {e_n * data[1]:.4f} eV, "
          f"lower N level = {e_n * n_level(sign * u_example):.4f} eV")

false_contact = np.sqrt((1 / kappa0 - 1) / coefficient[0])
print(f"invalid extrapolated contact |V|/E_N = {false_contact:.4f}")
print(f"two-wave, frozen E_F: contact |V|/E_N = {rigid:.4f}")
print(f"  the same for the example: |V| = {rigid * e_n:.4f} eV")
for label, c in (("V>0", odd_c), ("V<0", even_c)):
    # rigid - v + quad*v^2 = 0 with v = |u|
    quad = -level_coefficient - c
    disc = 1 - 4 * quad * rigid
    answer = (f"root |V|/E_N = {2 * rigid / (1 + np.sqrt(disc)):.4f}"
              if disc >= 0 else "no real root")
    print(f"2nd-order contact {label}: discriminant {disc:.4f}, {answer}")

print(f"free electrons/atom below N = {1 / kappa0**3:.4f}")
for sign, label in ((1, "V>0"), (-1, "V<0")):
    ray, grid, large = checks[sign]
    print(f"{label} |u|=0.3 electrons/atom: rays {ray:.4f}, "
          f"grid {grid:.4f}, larger basis {large:.4f}")

# This scan uses the small basis, which is not converged for V<0 at large |u|.
# The minimum and later rise of the V<0 count are truncation artefacts: in
# larger bases the count keeps falling, and contact for V<0 occurs at |V|
# slightly above half of E_N.
magnitudes = [0.05 * i for i in range(1, 11)] + [0.6, 0.7, 0.8]
for sign, label in ((1, "V>0"), (-1, "V<0")):
    previous, contact, record = None, None, []
    stopped = False
    for v in magnitudes:
        u = sign * v
        other = min(bands(point_p, u)[0, 0], bands(point_h, u)[0, 0])
        if other <= n_level(u):
            stopped = True
            break
        number = electrons_below_n(u)
        record.append((number, v))
        if number <= 1:
            assert previous is not None
            contact = brentq(lambda z: electrons_below_n(sign * z) - 1,
                             previous, v, xtol=5e-4)
            break
        previous = v
    table = [f"{v:.1f}:{n:.3f}" for n, v in record
             if abs(10 * v - round(10 * v)) < 1e-6]
    print(f"{label} |u|:electrons/atom below N, small basis")
    print("  " + "  ".join(table))
    if contact is not None:
        print(f"{label} full contact |V|/E_N = {contact:.3f}, "
              f"|V| = {contact * e_n:.3f} eV")
        print(f"  grid electrons/atom there = "
              f"{grid_electrons(sign * contact):.3f}")
    else:
        least = min(record)
        print(f"{label} no contact found in the small basis up to |u| = {record[-1][1]:.2f}")
        print(f"  least small-basis electrons/atom = {least[0]:.4f} "
              f"at |u| = {least[1]:.2f}")
        if stopped:
            print(f"  search ended: P or H not above N at |u| = {v:.2f}")

print("PASS")
```

Output:

```
kF / Gamma-N distance = 0.87731
a = 4.0 angstrom, |V| = 0.50 eV
Gamma-N distance p = 1.1107 1/angstrom
free kF = 0.9744 1/angstrom
E_N = 4.7004 eV, free E_F = 3.6177 eV
|u| = |V|/E_N = 0.1064
angular mean of S = 18.6565
E_F shift/(E_N u^2): formula -4.6641, full -4.6650
[110] S = 20.5893; dk/(kF u^2): formula 0.3139, full 0.3140
  example dk/kF in %: 2nd order 0.355, full V>0 0.247, V<0 0.485
[100] S = 17.0046; dk/(kF u^2): formula -0.2683, full -0.2684
  example dk/kF in %: 2nd order -0.304, full V>0 -0.192, V<0 -0.445
[111] S = 18.3232; dk/(kF u^2): formula -0.0541, full -0.0541
  example dk/kF in %: 2nd order -0.061, full V>0 -0.056, V<0 -0.049
example E_F, 2nd order = 3.3697 eV
example full V>0: E_F = 3.4123 eV, lower N level = 4.1357 eV
example full V<0: E_F = 3.3178 eV, lower N level = 3.9011 eV
invalid extrapolated contact |V|/E_N = 0.6675
two-wave, frozen E_F: contact |V|/E_N = 0.2303
  the same for the example: |V| = 1.0826 eV
2nd-order contact V>0: discriminant -2.1071, no real root
2nd-order contact V<0: discriminant 1.5782, root |V|/E_N = 0.2042
free electrons/atom below N = 1.4810
V>0 |u|=0.3 electrons/atom: rays 1.2402, grid 1.2441, larger basis 1.2397
V<0 |u|=0.3 electrons/atom: rays 1.0958, grid 1.1124, larger basis 1.0931
V>0 |u|:electrons/atom below N, small basis
  0.1:1.345  0.2:1.279  0.3:1.240  0.4:1.216  0.5:1.200  0.6:1.191  0.7:1.185  0.8:1.183
V>0 no contact found in the small basis up to |u| = 0.80
  least small-basis electrons/atom = 1.1827 at |u| = 0.80
V<0 |u|:electrons/atom below N, small basis
  0.1:1.303  0.2:1.178  0.3:1.096  0.4:1.049  0.5:1.037  0.6:1.062  0.7:1.122  0.8:1.199
V<0 no contact found in the small basis up to |u| = 0.80
  least small-basis electrons/atom = 1.0373 at |u| = 0.50
PASS
```
